# Singlet–triplet crossing of two electrons in a parabolic dot

Two electrons in a parabolic dot have a singlet ground state at zero magnetic field. A perpendicular field replaces it by a triplet, even when the Zeeman energy is zero. The crossing field solves

$$e_1(\kappa)-e_0(\kappa)=\frac{\omega_c}{2\Omega},\qquad \Omega^2=\omega_0^2+\frac{\omega_c^2}{4},\qquad \kappa=\frac1\varepsilon\sqrt{\frac{m}{2\Omega}} .\tag{1}$$

Here $\omega_0$ is the confinement frequency, $\omega_c=B/m$ the cyclotron frequency, $m$ the effective mass and $\varepsilon$ the dielectric constant. The number $e_M(\kappa)$ is the lowest eigenvalue, at angular momentum of size $M$, of

$$h=-\tfrac12\nabla^2+\tfrac12x^2+\frac{\kappa}{x}\tag{2}$$

in the plane. The algebra uses atomic units. For $m=0.07$, $\varepsilon=13$ and $\hbar\omega_0=3$ meV the crossing lies at 1.79 T.

## From two electrons to one radial problem

The electrons have charge $-1$ and move in a plane of zero thickness. With $B$ along $+z$ and $\mathbf A(\mathbf r)=\frac B2(-y,x)$, the Hamiltonian is

$$H=\sum_{i=1}^2\left[\frac{(\mathbf p_i+\mathbf A(\mathbf r_i))^2}{2m}+\frac{m\omega_0^2r_i^2}{2}\right]+\frac{1}{\varepsilon|\mathbf r_1-\mathbf r_2|}.$$

Set $\mathbf R=(\mathbf r_1+\mathbf r_2)/2$ and $\mathbf r=\mathbf r_1-\mathbf r_2$, so that $\mathbf p_{1,2}=\mathbf P/2\pm\mathbf p$. Since $\mathbf A$ is linear, $\mathbf p_{1,2}+\mathbf A(\mathbf r_{1,2})=\mathbf a\pm\mathbf b$, with

$$\mathbf a=\tfrac12\mathbf P+\mathbf A(\mathbf R),\qquad \mathbf b=\mathbf p+\tfrac12\mathbf A(\mathbf r).$$

The cross terms cancel in the sum of squares, and the kinetic energy is $(\mathbf a^2+\mathbf b^2)/m$. From $\mathbf p\cdot\mathbf A+\mathbf A\cdot\mathbf p=BL_z$ and $\mathbf A^2=B^2r^2/4$,

$$\frac{\mathbf b^2}{m}=\frac{p^2}{m}+\frac{\omega_c}{2}L_z+\frac{m\omega_c^2r^2}{16}.$$

The confinement equals $m\omega_0^2R^2+\frac14m\omega_0^2r^2$. The relative Hamiltonian is therefore

$$H_{\rm rel}=\frac{p^2}{m}+\frac{m\Omega^2r^2}{4}+\frac{\omega_c}{2}L_z+\frac1{\varepsilon r}.\tag{3}$$

The centre of mass is an oscillator of frequency $\Omega$ in the same field. Its lowest energy, $\Omega$, is common to singlet and triplet and cancels from their difference.

Exchanging the electrons turns $\mathbf r$ into $-\mathbf r$ and multiplies $e^{i\ell\varphi}$ by $(-1)^\ell$. The full state must be antisymmetric, so even $\ell$ goes with a spin singlet and odd $\ell$ with a triplet. The centre-of-mass factor does not affect this rule, because exchange leaves $\mathbf R$ unchanged.

Now measure $r$ in units of $\lambda=\sqrt{2/(m\Omega)}$, writing $r=\lambda x$. Then $p^2/m$ becomes $-\frac12\Omega\nabla_x^2$, the confinement becomes $\frac12\Omega x^2$, and the repulsion becomes $1/(\varepsilon\lambda x)=\Omega\kappa/x$. Hence

$$E_\ell=\Omega\,e_{|\ell|}(\kappa)+\frac{\ell\omega_c}{2}.\tag{4}$$

Negative $\ell$ is favoured. Equating $E_0$ and $E_{-1}$ gives equation (1).

At $B=0$ the singlet is lower. The radial operators for $M=1$ and $M=0$ differ by $1/(2x^2)$. Using the $M=1$ radial function as a trial function for $M=0$ gives $e_0\le e_1-\frac12\langle x^{-2}\rangle_1<e_1$. Larger $M$ only adds to the centrifugal energy.

## The smallest calculation: one function per state

Without repulsion the lowest state is $x^Me^{-x^2/2}$, with $e_M=M+1$. Keep this single function and add the mean repulsion. The area element contributes a factor $x$, so

$$\left\langle\frac1x\right\rangle_M=\frac{\int_0^\infty x^{2M}e^{-x^2}dx}{\int_0^\infty x^{2M+1}e^{-x^2}dx}=\frac{\Gamma(M+\frac12)}{M!}.$$

This is $\sqrt\pi$ for $M=0$ and $\sqrt\pi/2$ for $M=1$. The triplet has a hole at $r=0$ and, in this one-function approximation, pays half the repulsion. With $\delta=e_1-e_0$,

$$\delta\simeq1-\frac{\sqrt\pi}{2}\kappa.\tag{5}$$

To find the crossing, let $\kappa_0$ be the value of $\kappa$ at $B=0$. Then $\kappa=\kappa_0\sqrt{\omega_0/\Omega}$. At the crossing $\delta^2=\omega_c^2/(4\Omega^2)=1-\omega_0^2/\Omega^2$, and therefore

$$\left(\frac{\kappa}{\kappa_0}\right)^4=1-\delta^2,\qquad \frac{\omega_c}{\omega_0}=2\delta\,\frac{\Omega}{\omega_0}=\frac{2\delta}{\sqrt{1-\delta^2}}.\tag{6}$$

These relations hold for the true $\delta(\kappa)$ as well. One function $\delta(\kappa)$ thus gives the crossing for every dot of this model.

Choose $\kappa=4/(5\sqrt\pi)$. Equation (5) gives $\delta=3/5$, so $\sqrt{1-\delta^2}=4/5$ and $\omega_c/\omega_0=3/2$. The corresponding dot has $\kappa_0=\kappa\sqrt{5/4}=2/\sqrt{5\pi}$, close to $1/2$.

The crossing is there, but its position is poor: the converged method below gives $\omega_c/\omega_0=2.07$ at $\kappa_0=0.5$. Both one-function energies are upper bounds. Since the crossing comes out too low in field, the singlet bound must be the worse of the two.

## A second function: the cusp

Near $x=0$ try $R=x^M(1+ax)$. The radial kinetic operator gives

$$-\tfrac12\left(R''+\frac{R'}x-\frac{M^2R}{x^2}\right)=-\tfrac12a\left[(M+1)^2-M^2\right]x^{M-1}.$$

The term $\kappa x^{M-1}$ from the repulsion must cancel this, so

$$a=\frac{2\kappa}{2M+1}.\tag{7}$$

The factor multiplying $x^M$ rises linearly away from contact. For $M=0$ a simple basis that can show this is $g_0=e^{-x^2/2}$ and $g_1=xe^{-x^2/2}$. Acting with $h$,

$$hg_0=\left(1+\frac\kappa x\right)e^{-x^2/2},\qquad hg_1=\left(2x-\frac1{2x}+\kappa\right)e^{-x^2/2}.$$

The functions are not orthogonal, so the problem is $\mathsf Hc=e\,\mathsf Sc$. Integrating with weight $x\,dx$ gives

$$\mathsf S=\begin{pmatrix}\frac12&\frac{\sqrt\pi}4\\ \frac{\sqrt\pi}4&\frac12\end{pmatrix},\qquad
\mathsf H=\begin{pmatrix}\frac12+\frac{\kappa\sqrt\pi}2&\frac{\sqrt\pi}4+\frac\kappa2\\ \frac{\sqrt\pi}4+\frac\kappa2&\frac34+\frac{\kappa\sqrt\pi}4\end{pmatrix}.$$

Take $\kappa=1/\sqrt2$ and try $e=2$. With $q=\frac{\sqrt\pi}{2\sqrt2}-\frac12$,

$$\mathsf H-2\mathsf S=q\begin{pmatrix}1&-\frac1{\sqrt2}\\-\frac1{\sqrt2}&\frac12\end{pmatrix}.$$

The determinant vanishes, and the eigenvector is $c=(1,\sqrt2)$. The state $(1+\sqrt2x)e^{-x^2/2}$ has the slope required by equation (7). It is an exact eigenstate of $h$, because

$$1+\frac\kappa x+\sqrt2\left(2x-\frac1{2x}+\kappa\right)=2(1+\sqrt2x)\quad\text{at }\kappa=\tfrac1{\sqrt2}.$$

It has no node, so it is the ground state for $M=0$. One function would have given $1+\sqrt{\pi/2}\approx2.25$ instead of 2.

## The general basis

For any $\kappa$ and $M$ we need more functions that contain both even and odd powers of $x$, with simple matrix elements. Take

$$\phi_k=N_k\,x^Me^{-\beta x}L_k^{(2M)}(2\beta x),\qquad k=0,1,\dots,N-1,$$

with associated Laguerre polynomials $L_k^{(2M)}$ and a free scale $\beta>0$. These polynomials are orthogonal with weight $y^{2M}e^{-y}$, where $y=2\beta x$. Choose $N_k$ so that $\int\phi_j\phi_k\,dx=\delta_{jk}$. With the area weight $x\,dx$, this integral is the matrix of $1/x$. The repulsion is therefore $\kappa$ times the unit matrix.

The overlap is $X_{jk}=\int x\,\phi_j\phi_k\,dx$. It follows from the recurrence

$$yL_k^{(2M)}=(2k+2M+1)L_k^{(2M)}-(k+1)L_{k+1}^{(2M)}-(k+2M)L_{k-1}^{(2M)}$$

and the norm $\int_0^\infty y^{2M}e^{-y}[L_k^{(2M)}]^2dy=(k+2M)!/k!$:

$$X_{kk}=\frac{2k+2M+1}{2\beta},\qquad X_{k,k+1}=X_{k+1,k}=-\frac{\sqrt{(k+1)(k+1+2M)}}{2\beta}.\tag{8}$$

All other elements vanish. The matrix of $x^2$ is $\int x^3\phi_j\phi_k\,dx=(X^3)_{jk}$. The product passes through functions just beyond the cut, so $X^3$ is formed with three extra functions and then cut to size $N$. No integral is approximated.

For the kinetic energy, write $\phi=x^Me^{-\beta x}w(y)$. Differentiation gives

$$\nabla^2\phi=x^Me^{-\beta x}\left\{\frac{2\beta}{x}\left[yw''+(2M+1-y)w'\right]+\left[\beta^2-\frac{\beta(2M+1)}x\right]w\right\},$$

where primes on $w$ mean $d/dy$. Laguerre's equation sets the first square bracket equal to $-kw$. Thus

$$-\tfrac12\nabla^2\phi_k=\left[\frac{\beta(k+M+\frac12)}x-\frac{\beta^2}2\right]\phi_k.$$

With $D$ the diagonal matrix of elements $k+M+\frac12$, the eigenproblem is

$$\left[\beta D+\kappa I-\tfrac12\beta^2X+\tfrac12X^3\right]c=e\,Xc.\tag{9}$$

Its lowest eigenvalue is an upper bound to $e_M$ and falls as $N$ grows.

The solved case $M=0$, $\kappa=1/\sqrt2$, $e=2$ measures the convergence. With $\beta=4$ the error in $e$ is $1.6\times10^{-2}$ for 5 functions, $1.4\times10^{-6}$ for 10 and below $10^{-12}$ for 20. The noninteracting oscillator (Fock–Darwin) states contain only $x^M$ times powers of $x^2$, so no finite set of them has the linear term. With 400 of them the error is still $1.2\times10^{-4}$.

## The algorithm

1. For a given $B$, compute $\omega_c$, $\Omega$ and $\kappa$.
2. Build $X$ from equation (8) and solve equation (9) for $M=0$ and $M=1$.
3. Form the gap $\Delta(B)=\Omega(e_1-e_0)-\omega_c/2$.
4. Raise $B$ from zero until $\Delta$ is negative, then close the bracket with a root finder.
5. At the root, compare with $E_{-2},E_{-3},\dots$ to confirm that the two crossing levels are the lowest.

Step 4 must succeed. At large field $\kappa\to0$ and equation (5) becomes accurate, with corrections of order $\Omega\kappa^2=m/(2\varepsilon^2)$, which do not grow with field. Using $\Omega-\omega_c/2=\omega_0^2/(\Omega+\omega_c/2)$,

$$\Delta\simeq\frac{\omega_0^2}{\omega_c}-\frac{1}{2\varepsilon}\sqrt{\frac{\pi m\Omega}{2}} .$$

The first term vanishes and the second grows as $\sqrt B$. The gap is positive at $B=0$ and continuous, so it has a zero for every $\omega_0>0$ and finite $\varepsilon$. Without repulsion $\Delta=\Omega-\omega_c/2$ stays positive at every finite field. The field brings the one-body levels together, and the repulsion carries them past each other.

Equation (6) gives one crossing per dot if $\kappa^4/(1-\delta^2)$ increases with $\kappa$, that is, if

$$4(1-\delta^2)+2\kappa\delta\delta'>0,\qquad \delta'=\langle1/x\rangle_1-\langle1/x\rangle_0 .$$

The second relation is the Hellmann–Feynman theorem. A level with $M\ge2$ cannot come down first if $e_M-e_0>M\delta$. Since $e_M>M+1$, this holds automatically once $M\ge(e_0-1)/(1-\delta)$, which leaves finitely many cases. Solving equation (9) at 25 values of $\kappa$ from 0.01 to 20 satisfied both conditions each time. This is numerical evidence over that range, not a proof.

## Weak and strong repulsion

For weak repulsion, equation (5) gives $1-\delta^2\simeq2(1-\delta)=\sqrt\pi\,\kappa$. Equation (6) then gives $\kappa^3=\sqrt\pi\,\kappa_0^4$, and

$$\frac{\omega_c}{\omega_0}\simeq2\left(\frac{\kappa_0}\kappa\right)^2=2\pi^{-1/3}\kappa_0^{-2/3}.$$

For strong repulsion the electrons sit near the minimum of $\frac12x^2+\kappa/x$, at $x_0=\kappa^{1/3}$. The two levels differ by the centrifugal energy, so $\delta\simeq1/(2x_0^2)=\frac12\kappa^{-2/3}$. This is small, hence $\kappa\simeq\kappa_0$ and

$$\frac{\omega_c}{\omega_0}\simeq2\delta\simeq\kappa_0^{-2/3}.$$

The power is the same in both limits, and the prefactor falls from 1.37 to 1. Between them, equation (9) gives prefactors of 1.30, 1.25, 1.18 and 1.12 at $\kappa_0=0.5$, 1, 2 and 4. Because $\kappa_0\propto\sqrt{m/\omega_0}/\varepsilon$, the crossing field scales in either limit as $B\propto m^{2/3}\omega_0^{4/3}\varepsilon^{2/3}$.

## A dot with 3 meV confinement

Take $m=0.07$, $\varepsilon=13$ and $\hbar\omega_0=3$ meV, for which $\kappa_0=1.371$. Equation (9) with $\beta=4$ and 50 functions gives these relative energies in meV:

| $B$ (T) | $\ell=0$ | $\ell=-1$ | $\ell=-2$ |
|---|---|---|---|
| 0 | 8.04 | 9.33 | 11.62 |
| 1 | 8.27 | 8.79 | 10.35 |
| 2 | 8.90 | 8.77 | 9.77 |
| 4 | 10.92 | 9.74 | 10.00 |
| 6 | 13.36 | 11.37 | 11.15 |

The gap changes sign between 1 and 2 T, and the root is $B=1.789$ T. There $\hbar\omega_c=2.959$ meV and $\hbar\Omega=3.345$ meV, so

$$\kappa=1.371\sqrt{3/3.345}=1.298 .$$

At this coupling $e_0=2.6128$ and $e_1=3.0551$. Their difference is 0.4423, equal to $2.959/(2\times3.345)$, as equation (1) requires. The relative energy is $3.345\times2.6128=8.740$ meV. Adding the centre of mass gives 12.085 meV, or 0.012085 eV.

The mean repulsion is 4.087 meV in the singlet and 3.256 meV in the triplet. The triplet saves 0.831 meV of repulsion and pays the same amount in one-body energy.

The separation follows from the virial theorem. Stretching the state by a factor $s$ changes the energy to $T/s^2+s^2V+C/s$, where $T$, $V$ and $C$ are the kinetic, confinement and Coulomb parts. It is stationary at $s=1$, so $2T=2V-C$ and $e=2V+C/2=\langle x^2\rangle+C/2$. For the singlet,

$$\langle x^2\rangle=\frac{8.740-4.087/2}{3.345}=2.002 .$$

With $\lambda=25.51$ nm the rms separation is 36.1 nm (361 Å). For the triplet, the same steps with $\Omega e_1=10.22$ meV and a repulsion of 3.256 meV give 40.9 nm (409 Å). The field term $\ell\omega_c/2$ is not part of $e_1$ and does not enter. At 4.97 T the $\ell=-2$ level crosses the triplet, and the ground state is again a singlet. This is without Zeeman energy; with $\lvert g\rvert=0.4$ the $\ell=-2$ singlet is lowest only from about 5.6 to 6.8 T.

## What a real dot changes

These parameters are in the rough regime of gate-defined GaAs dots, where confinement energies are a few meV. The table sizes effects left out of the model, one at a time with $\omega_0$ held fixed. The material inputs are rough.

| Effect | Shift of crossing (T) |
|---|---|
| 10 nm hard-wall well thickness | $+0.11$ |
| Heavier mass from nonparabolic band | $+0.08$ |
| Zeeman energy, $\lvert g\rvert=0.4$ | $-0.06$ |
| Confinement $\omega_0(1\pm0.1)$ along $x,y$ | $+0.02$ |
| Metal gate 100 nm away | $+0.004$ |

Thickness is the largest of these. It was treated by averaging the repulsion over the height distribution and solving on a radial grid. A Gaussian with the variance of a hard-wall well gives about $+0.105$ T, and the hard-wall density itself gives $+0.107$ T. The shift grows quickly with the height spread. A 10 nm well with 250 meV barriers gives $+0.16$ T, and a Fang–Howard heterojunction profile at 4 to $2\times10^{11}$ cm$^{-2}$ (rms spread 6 to 8 nm) gives $+0.5$ to $+0.7$ T. The gate entry adds, on the same grid, the attraction between each electron and the other's image charge in the metal, which weakens the repulsion. A closer gate matters more: the shift is $+0.026$ T at 50 nm and $+0.09$ T at 30 nm. The ellipse couples angular momenta on that grid. The mass entry uses the two-band estimate $1+2E_z/E_g=1.07$, with hard-wall well energy $E_z=54$ meV and band gap $E_g=1500$ meV. This shift comes from holding $\omega_0$ fixed. If the gate potential $m\omega_0^2$ is held fixed instead, the factors of $m$ in $m^{2/3}\omega_0^{4/3}$ cancel, and the shift is only $-0.008$ T.

At the crossing the gap changes by $-0.62$ meV/T. A temperature of 0.1 K, or 0.0086 meV, therefore corresponds to a field change of 0.014 T, and the thermal change from singlet to triplet is spread over several times that. Spin-orbit coupling linear in momentum can also mix the two spin states. For a rough spin-orbit length $l_{\rm so}=5000$ nm its energy scale $\hbar^2/(m\,l_{\rm so}\lambda)$ is 0.0085 meV, but this scale does not give the gap where the levels meet. The kinetic momentum of electron $i$ is $\mathrm i m[H,\mathbf r_i]$, so its matrix element between two orbital states is proportional to their energy difference. At the crossing without Zeeman energy that difference is zero, and the first-order coupling vanishes. With $\lvert g\rvert=0.4$ the orbital levels differ by the Zeeman energy, about 0.04 meV, where the total energies meet. For a Rashba term, which conserves $L_z+S_z$ and so joins the singlet to the lowest triplet ($\ell=-1$, and $S_z=+1$ for the negative $g$ of GaAs), the coupling is then of order $0.04\,\lambda/l_{\rm so}\approx2\times10^{-4}$ meV. A linear Dresselhaus term joins the singlet to the $S_z=-1$ triplet instead.

Uncertainty in the confinement can outweigh every entry in the table, though not the thickness shift of a wide heterojunction layer: a 10% change in $\omega_0$ moves the crossing of this dot by about 14%, or 0.25 T. A measured crossing field tests the model only if $\omega_0$ is known independently.
